# How Fast Can Low-Pressure Oxygen Fill a Thin Titanium Scavenger?: a program that tests the result

```python
"""
Result under test: the shortest time in which oxygen gas can bring a titanium
film to a mean composition of x oxygen atoms per metal atom is
    t = x * n_Ti * L * sqrt(2 pi m k T) / (2 P),
about 20 s for x = 0.5, L = 5 nm, P = 1e-6 Torr of O2 and T = 300 K.
n_Ti: metal atoms per volume; L: film thickness; m: mass of an O2 molecule;
k: Boltzmann constant; T: gas temperature; P: oxygen partial pressure
in the undisturbed gas from which the molecules arrive, not at the film.
Every molecule striking one face sticks and both its atoms are retained.
Also tested: pressure loss by the film's own pumping, and the composition
difference across the film when diffusion must carry the oxygen inward.
SI units are used internally; printed units are stated in the labels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

k = const.k
u = const.atomic_mass
nm = 1e-9
rng = np.random.default_rng(12)

# Conditions of the estimate
pressure_torr = 1e-6
pressure = pressure_torr * const.torr
temperature = 300.0
thickness = 5 * nm
ratio_target = 0.5
mass_o2 = 2 * 15.999 * u
mass_ti = 47.867 * u

# Rough typical material values
a_ti, c_ti = 0.295 * nm, 0.468 * nm
diameter_o2 = 0.36 * nm
D0, barrier_ev = 0.5e-4, 2.1
skin_thickness, skin_density = 1.5 * nm, 3900.0
sio2_density = 2200.0
air_fraction = 0.21

# Round chamber values
wafer_diameter = 0.300
volume = 0.050
pump_speed = 1.0

# Arrival rate: formula, velocity integral, and count of wall crossings
gas_density = pressure / (k * temperature)
flux = pressure / np.sqrt(2 * np.pi * mass_o2 * k * temperature)
sigma = np.sqrt(k * temperature / mass_o2)


def normal_velocity_density(v):
    return np.exp(-v**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


mean_inward = quad(lambda v: v * normal_velocity_density(v), 0, 12 * sigma)[0]
flux_integrated = gas_density * mean_inward
assert abs(flux_integrated / flux - 1) < 1e-7

samples = 1_000_000
box_length = 7 * sigma  # distance for a one-second flight without collisions
positions = rng.random(samples) * box_length
velocities = rng.normal(0, sigma, samples)
crossings = np.count_nonzero(positions + velocities < 0)
flux_counted = gas_density * box_length * crossings / samples
# Four standard deviations of the counting noise
assert abs(flux_counted / flux - 1) < 4 / np.sqrt(crossings)

# Metal density: cell formula against a count of lattice points in a sphere
n_ti = 4 / (np.sqrt(3) * a_ti**2 * c_ti)
radius = 8 * nm
i, j, layer = np.meshgrid(np.arange(-36, 37), np.arange(-36, 37),
                          np.arange(-20, 21), indexing="ij")
points_inside = 0
for fi, fj, fk in ((0, 0, 0), (2 / 3, 1 / 3, 1 / 2)):
    x = a_ti * ((i + fi) - (j + fj) / 2)
    y = a_ti * np.sqrt(3) / 2 * (j + fj)
    z = c_ti * (layer + fk)
    points_inside += np.count_nonzero(x**2 + y**2 + z**2 < radius**2)
n_ti_counted = points_inside / (4 * np.pi * radius**3 / 3)
# The sphere's surface cuts cells, which leaves an error below half a percent
assert abs(n_ti_counted / n_ti - 1) < 5e-3

# Fill time
metal_per_area = n_ti * thickness
oxygen_needed = ratio_target * metal_per_area
fill_time = oxygen_needed / (2 * flux)
time_counted = (ratio_target * n_ti_counted * thickness
                / (2 * flux_integrated))
assert abs(time_counted / fill_time - 1) < 5e-3
assert 19 < fill_time < 21
surface_sites = 2 / (np.sqrt(3) * a_ti**2)
first_layer_time = surface_sites / (2 * flux)

# Mean free path, with the relative-speed factor checked by sampling
v1 = rng.normal(size=(400_000, 3))
v2 = rng.normal(size=(400_000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio / np.sqrt(2) - 1) < 5e-3
free_path = k * temperature / (np.sqrt(2) * np.pi * diameter_o2**2 * pressure)

# The film as a pump: fixed feed, initially steady pressure
area = np.pi * wafer_diameter**2 / 4
film_speed = area * flux / gas_density
pressure_factor = 1 / (1 + film_speed / pump_speed)
fixed_feed_time = fill_time / pressure_factor
molecules_needed = oxygen_needed * area / 2
stock_fraction = gas_density * volume / molecules_needed
film_speed_integrated = area * mean_inward


def molecule_balance(time, state):
    gas, captured = state  # both divided by the molecules needed
    feed = pump_speed * stock_fraction / volume
    to_film = film_speed_integrated * gas / volume
    return [feed - pump_speed * gas / volume - to_film, to_film]


def film_is_full(time, state):
    return state[1] - 1


film_is_full.terminal = True
balance = solve_ivp(molecule_balance, (0, 3 * fixed_feed_time),
                    [stock_fraction, 0], method="Radau",
                    events=film_is_full, rtol=1e-8, atol=1e-12)
assert len(balance.t_events[0]) == 1
balance_time = balance.t_events[0][0]
# The gas initially in the chamber gives a head start of order stock_fraction
assert abs(balance_time / fixed_feed_time - 1) < 1e-3
feed_molecules = flux * area
sccm = const.atm * 1e-6 / (k * 273.15) / 60
film_feed_sccm = feed_molecules / sccm

# Diffusion: film temperature for a 10 percent surface-to-back difference
allowed_difference = 0.1
D_needed = thickness**2 / (2 * allowed_difference * fill_time)
film_temperature = barrier_ev * const.e / (k * np.log(D0 / D_needed))


def diffusivity(temp):
    return D0 * np.exp(-barrier_ev * const.e / (k * temp))


def diffusion_profile(D, cells=60):
    """Constant supply for one fill time; composition in units of its mean."""
    h = 1 / cells
    rate = D * fill_time / thickness**2
    matrix = np.zeros((cells + 1, cells + 1))
    for cell in range(cells - 1):
        exchange = rate / h**2
        matrix[cell, cell] -= exchange
        matrix[cell, cell + 1] += exchange
        matrix[cell + 1, cell + 1] -= exchange
        matrix[cell + 1, cell] += exchange
    matrix[0, cells] = 1 / h
    profile = expm(matrix)[:cells, cells]
    surface = profile[0] + h / (2 * rate)
    return surface - profile[-1], profile.mean()


difference, mean_filling = diffusion_profile(diffusivity(film_temperature))
assert abs(mean_filling - 1) < 1e-6
assert abs(difference / allowed_difference - 1) < 0.01
D_room = diffusivity(temperature)
room_crossing_time = thickness**2 / D_room
assert room_crossing_time > 1e6 * fill_time

# Oxide skin and interlayer oxygen budget
mass_tio2 = mass_ti + mass_o2
mass_sio2 = 28.085 * u + mass_o2
skin_oxygen = 2 * skin_density / mass_tio2 * skin_thickness
skin_fraction = skin_oxygen / oxygen_needed
skin_metal = skin_oxygen / 2 / n_ti
skin_ratio = skin_oxygen / metal_per_area
sio2_oxygen_per_nm = 2 * sio2_density / mass_sio2 * nm
sio2_equivalent = oxygen_needed / sio2_oxygen_per_nm
time_per_nm = sio2_oxygen_per_nm / (2 * flux)
assert skin_fraction < 1

print(f"O2 pressure: {pressure_torr:.1e} Torr")
print(f"gas temperature: {temperature:.0f} K")
print(f"Ti thickness: {thickness/nm:.1f} nm")
print(f"target O per Ti: {ratio_target:.2f}")
print(f"Ti lattice a, c (rough): {a_ti/nm:.3f}, {c_ti/nm:.3f} nm")
print(f"O2 mass: {mass_o2:.4e} kg")
print(f"O2 gas density: {gas_density*1e-6:.3e} cm^-3")
print(f"mean inward velocity term: {mean_inward:.2f} m/s")
print(f"O2 flux, formula: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"O2 flux, wall count: {flux_counted*1e-4:.3e} cm^-2 s^-1")
print(f"Ti density, formula: {n_ti*1e-6:.3e} cm^-3")
print(f"Ti density, lattice count: {n_ti_counted*1e-6:.3e} cm^-3")
print(f"Ti mass density: {n_ti*mass_ti/1000:.2f} g/cm3")
print(f"Ti atoms per area: {metal_per_area*1e-4:.3e} cm^-2")
print(f"O atoms needed per area: {oxygen_needed*1e-4:.3e} cm^-2")
print(f"fill time at unit sticking: {fill_time:.1f} s")
print(f"exposure: {pressure_torr*fill_time/1e-6:.1f} langmuir")
print(f"surface Ti sites: {surface_sites*1e-4:.3e} cm^-2")
print(f"time for one O per surface Ti: {first_layer_time:.2f} s")
print(f"O2 diameter (rough): {diameter_o2/nm:.2f} nm")
print(f"relative speed / mean speed, sampled: {speed_ratio:.3f}")
print(f"mean free path: {free_path:.0f} m")
print(f"wafer diameter: {wafer_diameter*1000:.0f} mm")
print(f"wafer area: {area*1e4:.0f} cm2")
print(f"chamber volume: {volume*1000:.0f} L")
print(f"chamber pump speed: {pump_speed*1000:.0f} L/s")
print(f"film pumping speed: {film_speed*1000:.0f} L/s")
print(f"pressure factor at fixed feed: {pressure_factor:.3f}")
print(f"fill time at fixed feed, formula: {fixed_feed_time:.0f} s")
print(f"fill time at fixed feed, integrated: {balance_time:.0f} s")
print(f"feed taken by film at full pressure: {film_feed_sccm:.2f} sccm")
print(f"sealed-chamber O2 stock / need: {stock_fraction:.2e}")
print(f"O2 fraction of air (rough): {air_fraction:.2f}")
print(f"fill time if pressure is air, O2 only: {fill_time/air_fraction:.0f} s")
print(f"diffusion prefactor (rough): {D0*1e4:.1f} cm2/s")
print(f"diffusion barrier (rough): {barrier_ev:.1f} eV")
print(f"O diffusivity in Ti at 300 K: {D_room*1e4:.1e} cm2/s")
print(f"L^2/D at 300 K: {room_crossing_time:.1e} s")
print(f"diffusivity for 10% difference: {D_needed*1e4:.2e} cm2/s")
print(f"film temperature for 10% difference: {film_temperature:.0f} K")
print(f"difference / mean, diffusion solution: {difference:.4f}")
print(f"oxide skin thickness (rough): {skin_thickness/nm:.1f} nm")
print(f"oxide skin density (rough): {skin_density/1000:.1f} g/cm3")
print(f"O held by skin: {skin_oxygen*1e-4:.2e} cm^-2")
print(f"skin oxygen / target: {skin_fraction:.2f}")
print(f"mean O per Ti with skin only: {skin_ratio:.2f}")
print(f"Ti consumed by skin: {skin_metal/nm:.2f} nm")
print(f"SiO2 density (rough): {sio2_density/1000:.1f} g/cm3")
print(f"O in 1 nm of SiO2: {sio2_oxygen_per_nm*1e-4:.2e} cm^-2")
print(f"SiO2 thickness matching capacity: {sio2_equivalent:.1f} nm")
print(f"exposure time supplying the O in 1 nm of SiO2: {time_per_nm:.1f} s")
print("finished without a failed check")
```

Running it gives:

```
O2 pressure: 1.0e-06 Torr
gas temperature: 300 K
Ti thickness: 5.0 nm
target O per Ti: 0.50
Ti lattice a, c (rough): 0.295, 0.468 nm
O2 mass: 5.3134e-26 kg
O2 gas density: 3.219e+10 cm^-3
mean inward velocity term: 111.38 m/s
O2 flux, formula: 3.585e+14 cm^-2 s^-1
O2 flux, wall count: 3.592e+14 cm^-2 s^-1
Ti density, formula: 5.670e+22 cm^-3
Ti density, lattice count: 5.670e+22 cm^-3
Ti mass density: 4.51 g/cm3
Ti atoms per area: 2.835e+16 cm^-2
O atoms needed per area: 1.418e+16 cm^-2
fill time at unit sticking: 19.8 s
exposure: 19.8 langmuir
surface Ti sites: 1.327e+15 cm^-2
time for one O per surface Ti: 1.85 s
O2 diameter (rough): 0.36 nm
relative speed / mean speed, sampled: 1.414
mean free path: 54 m
wafer diameter: 300 mm
wafer area: 707 cm2
chamber volume: 50 L
chamber pump speed: 1000 L/s
film pumping speed: 7873 L/s
pressure factor at fixed feed: 0.113
fill time at fixed feed, formula: 175 s
fill time at fixed feed, integrated: 175 s
feed taken by film at full pressure: 0.57 sccm
sealed-chamber O2 stock / need: 3.21e-04
O2 fraction of air (rough): 0.21
fill time if pressure is air, O2 only: 94 s
diffusion prefactor (rough): 0.5 cm2/s
diffusion barrier (rough): 2.1 eV
O diffusivity in Ti at 300 K: 2.6e-36 cm2/s
L^2/D at 300 K: 9.5e+22 s
diffusivity for 10% difference: 6.32e-14 cm2/s
film temperature for 10% difference: 821 K
difference / mean, diffusion solution: 0.1000
oxide skin thickness (rough): 1.5 nm
oxide skin density (rough): 3.9 g/cm3
O held by skin: 8.82e+15 cm^-2
skin oxygen / target: 0.62
mean O per Ti with skin only: 0.31
Ti consumed by skin: 0.78 nm
SiO2 density (rough): 2.2 g/cm3
O in 1 nm of SiO2: 4.41e+15 cm^-2
SiO2 thickness matching capacity: 3.2 nm
exposure time supplying the O in 1 nm of SiO2: 6.2 s
finished without a failed check
```
